# From the Anderson model to the Kondo exchange

**Model and conventions.** One impurity orbital, with annihilation operators $d_\mu$ ($\mu=\uparrow,\downarrow$), is coupled to a band of $N$ orbitals with operators $c_{k\mu}$. The Anderson Hamiltonian is $H=H_0+H_1$, with

$$H_0=\sum_{k\mu}\varepsilon_k c^\dagger_{k\mu}c_{k\mu}+\varepsilon_d n_d+U n_{d\uparrow}n_{d\downarrow},\qquad H_1=V\sum_\mu\left(\psi^\dagger_\mu d_\mu+d^\dagger_\mu\psi_\mu\right).$$

Here $n_{d\mu}=d^\dagger_\mu d_\mu$, $n_d=n_{d\uparrow}+n_{d\downarrow}$, and $\psi_\mu=N^{-1/2}\sum_k c_{k\mu}$ is the normalised band orbital at the impurity site. The hybridisation $V$ is real. Energies are measured from the Fermi level and spins in units of $\hbar$. Except in Problem 7 the band is flat and half filled: $N^{-1}\sum_k\to\rho\int_{-D}^{D}d\varepsilon$, where $\rho=1/(2D)$ is the density of states per orbital and per spin direction.

## Problem 1. Which energies are being compared?

*Find the condition for the uncoupled orbital to hold one electron, and the width that the band gives the level at $U=0$.*

**Solution.** The occupations 0, 1 and 2 have energies $0$, $\varepsilon_d$ and $2\varepsilon_d+U$. Starting from one electron, the costs of giving an electron to the Fermi level and of taking one from it are

$$A=-\varepsilon_d,\qquad B=\varepsilon_d+U,\qquad A+B=U.\tag{1}$$

Single occupation lies lowest when $A>0$ and $B>0$, which is a premise from here on. The two singly occupied states form a spin $1/2$, with $\mathbf S=\tfrac12\sum_{\mu\nu}d^\dagger_\mu\boldsymbol\sigma_{\mu\nu}d_\nu$ and $\boldsymbol\sigma$ the Pauli matrices.

At $U=0$ the one-electron amplitudes at energy $\omega$ obey $(\omega-\varepsilon_k)\phi_k=V\phi_d/\sqrt N$ and $(\omega-\varepsilon_d)\phi_d=V\sum_k\phi_k/\sqrt N$. Eliminating $\phi_k$ with the retarded prescription adds to $\varepsilon_d$ the self-energy

$$\Sigma(\omega)=\rho V^2\int_{-D}^{D}\frac{d\varepsilon}{\omega-\varepsilon+i0}.$$

For $|\omega|<D$ its imaginary part is $-\Delta$, where

$$\Delta=\pi\rho V^2.\tag{2}$$

"Level width" below means this half-width $\Delta$.

## Problem 2. What is eliminated, and why does no denominator vanish?

*Choose a low-energy subspace, remove its first-order coupling to the other states by a unitary transformation, and find the second-order Hamiltonian within it.*

**Solution.** Choose a window $|\varepsilon_k|\le\Lambda$ with $0<\Lambda<\min(A,B,D)$. Let $P$ project on the eigenstates of $H_0$ that have $n_d=1$, all band levels below the window filled and all above it empty. Put $Q=1-P$. Since $H_1$ changes $n_d$ by one, $PH_1P=0$. Split $H_1$ into $H_c=PH_1Q+QH_1P$ and $H_r=QH_1Q$.

For an anti-Hermitian generator $G$ of first order in $V$,

$$e^GHe^{-G}=H_0+H_1+[G,H_0]+[G,H_1]+\tfrac12[G,[G,H_0]]+O(V^3).$$

The coupling $H_c$ cancels if $[G,H_0]=-H_c$. Label states in $P$ by $i,f$ and states in $Q$ by $m$, with unperturbed energies $E_i,E_f,E_m$. The condition is met by

$$G_{mi}=\frac{(H_1)_{mi}}{E_m-E_i},\qquad G_{im}=-G_{mi}^*,\tag{3}$$

with $G$ zero between states that $H_c$ does not connect.

The window keeps these denominators positive. An electron leaving the impurity needs an empty band level, so $\varepsilon_k\ge-\Lambda$ and the cost is $A+\varepsilon_k\ge A-\Lambda$. An electron entering comes from an occupied level, so $\varepsilon_k\le\Lambda$ and the cost is $B-\varepsilon_k\ge B-\Lambda$. Both bounds hold even when $\varepsilon_d$ lies inside the band.

The double commutator equals $-\tfrac12[G,H_c]$, so the second-order terms add up to $\tfrac12[G,H_c]+[G,H_r]$. The last of these has no block within $P$, because $H_rP=PH_r=0$. Inserting (3) in the first gives

$$H^{(2)}_{fi}=-\frac12\sum_m(H_1)_{fm}(H_1)_{mi}\left[\frac1{E_m-E_i}+\frac1{E_m-E_f}\right].\tag{4}$$

The average of two denominators makes $H^{(2)}$ Hermitian when $E_f\ne E_i$. An odd number of hops cannot restore $n_d=1$, so the block has no third-order term. The remaining coupling between $P$ and $Q$ starts at order $V^2$ and feeds back into $P$ at order $V^4$.

## Problem 3. Why is the condition on the width and not on $V$?

*Take the Fermi sea with an impurity electron of spin up. Find the weights of the empty and doubly occupied orbital that the hybridisation mixes in.*

**Solution.** In the original basis the state is $e^{-G}|i\rangle=|i\rangle-G|i\rangle+\dots$, so to second order a state $m$ has weight $|G_{mi}|^2$. The up electron can leave for any empty level, and a down electron can enter from any filled level. One spin direction contributes in each case:

$$p_0=\rho V^2\int_0^D\frac{d\varepsilon}{(A+\varepsilon)^2}=\frac{\Delta}{\pi A}\,\frac{D}{A+D},\qquad p_2=\rho V^2\int_{-D}^0\frac{d\varepsilon}{(B-\varepsilon)^2}=\frac{\Delta}{\pi B}\,\frac{D}{B+D}.\tag{5}$$

For any bandwidth, $p_0<\Delta/(\pi A)$ and $p_2<\Delta/(\pi B)$. The admixture is therefore small when

$$-\varepsilon_d\gg\Delta,\qquad\varepsilon_d+U\gg\Delta.\tag{6}$$

By (2) and (5), $p_0=(V/A)^2\,A/[2(A+D)]$. For a wide band, $D\gg A$, a small $p_0$ therefore does not require a small ratio $V/A$. The orbital $\psi$ is then spread over this wide band, and the levels far from the Fermi energy enter (5) with large denominators.

## Problem 4. Where do the signs come from?

*Evaluate (4) for the two kinds of intermediate state and bring the band operators into the order $c^\dagger c$.*

**Solution.** On the path through the empty orbital, the impurity electron first moves to level $k$, and an electron from $k'$ then replaces it. The intermediate state lies $A+\varepsilon_k$ above the initial state and $A+\varepsilon_{k'}$ above the final one. On the path through the doubly occupied orbital, the electron from $k'$ enters first, and an electron then leaves for $k$. The two energy differences are $B-\varepsilon_{k'}$ and $B-\varepsilon_k$. Define

$$\alpha_{kk'}=\frac12\left[\frac1{A+\varepsilon_k}+\frac1{A+\varepsilon_{k'}}\right],\qquad\beta_{kk'}=\frac12\left[\frac1{B-\varepsilon_k}+\frac1{B-\varepsilon_{k'}}\right].$$

Then (4) reads

$$H^{(2)}=-\frac{V^2}{N}\sum_{kk'\mu\nu}\left[\alpha_{kk'}\,d^\dagger_\nu c_{k'\nu}c^\dagger_{k\mu}d_\mu+\beta_{kk'}\,c^\dagger_{k\mu}d_\mu d^\dagger_\nu c_{k'\nu}\right].$$

A level outside the window must end with the occupation it had at the start, which forces $k=k'$ and $\mu=\nu$. Such terms are proportional to $n_d$ or $2-n_d$ and are constants within $P$. Drop them, and let $k,k'$ run over the window.

Introduce

$$X_{kk'}=\sum_{\mu\nu}c^\dagger_{k\mu}c_{k'\nu}\,d^\dagger_\nu d_\mu,\qquad n_{kk'}=\sum_\mu c^\dagger_{k\mu}c_{k'\mu}.$$

In the first path use $c_{k'\nu}c^\dagger_{k\mu}=\delta_{kk'}\delta_{\mu\nu}-c^\dagger_{k\mu}c_{k'\nu}$. With $n_d=1$, the spin sum becomes $\delta_{kk'}-X_{kk'}$. In the second use $d_\mu d^\dagger_\nu=\delta_{\mu\nu}-d^\dagger_\nu d_\mu$, which gives $n_{kk'}-X_{kk'}$. Hence

$$H^{(2)}=\frac{V^2}{N}\sum_{kk'}\left[(\alpha_{kk'}+\beta_{kk'})X_{kk'}-\beta_{kk'}n_{kk'}\right]-\frac{V^2}{N}\sum_k\alpha_{kk}.\tag{7}$$

Each path carries one minus sign from second-order perturbation theory and one from the anticommutation. Both thus give $X_{kk'}$ a positive coefficient.

## Problem 5. Where does the factor 2 come from?

*Express (7) through spin operators and reduce it to a local interaction.*

**Solution.** Define $\mathbf s_{kk'}=\tfrac12\sum_{\mu\nu}c^\dagger_{k\mu}\boldsymbol\sigma_{\mu\nu}c_{k'\nu}$. The completeness relation of the Pauli matrices,

$$\boldsymbol\sigma_{\mu\nu}\cdot\boldsymbol\sigma_{\kappa\lambda}=2\delta_{\mu\lambda}\delta_{\nu\kappa}-\delta_{\mu\nu}\delta_{\kappa\lambda},$$

gives $\mathbf S\cdot\mathbf s_{kk'}=\tfrac12X_{kk'}-\tfrac14n_{kk'}n_d$. For $n_d=1$, therefore,

$$X_{kk'}=2(\mathbf S\cdot\mathbf s_{kk'})+\tfrac12n_{kk'}.$$

This supplies the factor 2 and a second spin-independent term. Apart from its constant, (7) becomes $N^{-1}\sum_{kk'}(J_{kk'}\mathbf S\cdot\mathbf s_{kk'}+W_{kk'}n_{kk'})$ with

$$J_{kk'}=2(\alpha_{kk'}+\beta_{kk'})V^2,\qquad W_{kk'}=\tfrac12(\alpha_{kk'}-\beta_{kk'})V^2.\tag{8}$$

A local interaction needs a further premise, $\Lambda\ll A,B$, so that the band energies in the denominators can be set to zero. Within the window, $\alpha_{kk'}$ and $\beta_{kk'}$ differ from $1/A$ and $1/B$ by relative amounts of at most

$$\eta=\frac{\Lambda}{\min(A,B)-\Lambda}.\tag{9}$$

With constant coefficients the sums over $k$ and $k'$ assemble into

$$\mathbf s(0)=\tfrac12\sum_{\mu\nu}\psi^\dagger_\mu\boldsymbol\sigma_{\mu\nu}\psi_\nu,\qquad n(0)=\sum_\mu\psi^\dagger_\mu\psi_\mu.$$

Within $P$, the levels outside the window add nothing to $\mathbf s(0)$ and a constant to $n(0)$. Up to a constant, the Hamiltonian in $P$ is the **Kondo Hamiltonian**

$$H_K=\sum_{k\mu}\varepsilon_kc^\dagger_{k\mu}c_{k\mu}+J\,\mathbf S\cdot\mathbf s(0)+W\,n(0),\tag{10}$$

$$J=2\left[\frac{V^2}{\varepsilon_d+U}+\frac{V^2}{-\varepsilon_d}\right],\qquad W=\frac{V^2}{2}\left[\frac1{-\varepsilon_d}-\frac1{\varepsilon_d+U}\right].\tag{11}$$

Equations (10) and (11) give the terms through second order of an expansion for $V\to0$ at fixed $A$, $B$, $D$ and $\Lambda$, with $\Lambda\ll A,B$. By (9), the step from (8) to (11) changes the exchange by at most $\eta J$ and the potential by at most $\eta J/4$. Since $J>0$, the exchange is antiferromagnetic: it favours the singlet, for which $\mathbf S\cdot\mathbf s=-3/4$, over the triplet, for which $\mathbf S\cdot\mathbf s=1/4$.

## Problem 6. Why do the paths add in $J$ and cancel in $W$?

*Find the potentials felt by the two spin directions when the impurity spin is held up. Then write $J$ and $W$ in terms of the distance from the symmetric point $\varepsilon_d=-U/2$.*

**Solution.** The part of (10) that flips no spin contains $JS_zs_z(0)$. For $S_z=1/2$ the up and down electrons feel the potentials

$$W+\frac J4=\frac{V^2}{A},\qquad W-\frac J4=-\frac{V^2}{B}.$$

An up electron at the site blocks the departure of the impurity electron and so removes an energy gain $V^2/A$. A down electron opens the path to double occupation and gains $V^2/B$. The potential $W$ is the mean of this repulsion and this attraction, while $J/2$ is their difference.

Define the asymmetry $x=(B-A)/U=1+2\varepsilon_d/U$, which lies between $-1$ and $1$. Then $A=U(1-x)/2$ and $B=U(1+x)/2$, and (11) becomes

$$J=\frac{8}{1-x^2}\,\frac{V^2}{U},\qquad W=\frac{xJ}{4}.\tag{12}$$

At fixed $U$ and $V$ the exchange is even in $x$ and the potential is odd, with $|W|<J/4$. At the symmetric point the exchange takes its minimum and the potential vanishes:

$$J=8\,\frac{V^2}{U},\qquad W=0.$$

This zero refers to the Fermi level. For $A=B$, equation (8) gives $W_{kk}=-V^2\varepsilon_k/(A^2-\varepsilon_k^2)$, which is odd in the band energy.

## Problem 7. Can the factors be checked without the transformation?

*Replace the band by one level at zero energy, so that $N=1$. Diagonalise $H$ for one, two and three electrons and compare with (10).*

**Solution.** Measure all energies from $\varepsilon_d$. The constant in (7) is now $-V^2/A$, so the prediction is $-V^2/A+J\,\mathbf S\cdot\mathbf s+Wn$, where $n$ is the occupation of the band level.

With one electron, the impurity state couples by $V$ to a state at energy $A$. Its energy is $E_1=-V^2/A+O(V^4)$, which is the predicted constant.

With three electrons, the state with a full band level couples with magnitude $V$ to a state at energy $B$, and $E_3=-V^2/B+O(V^4)$. A full level has no spin, so the prediction is $W=(E_3-E_1)/2$. This reproduces $W$ in (11).

With two electrons, the Pauli principle blocks both hops in the state with two up spins. By spin rotation symmetry the whole triplet stays at zero energy, in agreement with $-V^2/A+J/4+W=0$. The singlet $(d^\dagger_\uparrow\psi^\dagger_\downarrow-d^\dagger_\downarrow\psi^\dagger_\uparrow)|0\rangle/\sqrt2$ couples to the two states with both electrons in one orbital. Its two components contribute equally to each matrix element. In the order band pair, singlet, impurity pair, the Hamiltonian is

$$\begin{pmatrix}A&V\sqrt2&0\\ V\sqrt2&0&V\sqrt2\\ 0&V\sqrt2&B\end{pmatrix}.$$

Write the lowest eigenvalue as $-\delta$, so that $\delta$ is the singlet–triplet splitting. Eliminating the outer components gives

$$\delta=2\left[\frac{V^2}{A+\delta}+\frac{V^2}{B+\delta}\right]=J\left[1-2\left(\frac{V^2}{A^2}+\frac{V^2}{B^2}\right)+O(V^4)\right].\tag{13}$$

The leading term is the splitting $J$ of the operator $J\,\mathbf S\cdot\mathbf s$. For $A=B=U/2$ the equation is a quadratic, with the positive root $\delta=(\sqrt{U^2+8UJ}-U)/4$, where $J=8(V^2/U)$. This root tends to $J$ for $V\ll U$.

## Problem 8. Which combination measures the strength of the exchange?

*Return to the flat band. For $\rho J\ll1$, narrow the window step by step and find how the couplings change at second order in $J$ and $W$.*

**Solution.** In (10) an electron is scattered by the matrix $M=\tfrac12J\,\mathbf S\cdot\boldsymbol\sigma+W$. Let the current half-width be $L$, and remove a shell of thickness $dL$ at each edge. For scattered electrons with energies much smaller than $L$, every intermediate state in the shells costs $L$. Apply (4) with the interaction in place of $H_1$, drop constants, and sum over repeated Cartesian indices $a,b$.

Passage through the empty upper shell adds to $M$ the term

$$-\frac{\rho\,dL}{L}\left[\tfrac14J^2S^aS^b\sigma^a\sigma^b+JW\,\mathbf S\cdot\boldsymbol\sigma+W^2\right].$$

For the filled lower shell, the outgoing electron is created before the incoming one is absorbed. Reordering them reverses both the sign and the order of the Pauli matrices:

$$+\frac{\rho\,dL}{L}\left[\tfrac14J^2S^aS^b\sigma^b\sigma^a+JW\,\mathbf S\cdot\boldsymbol\sigma+W^2\right].$$

The terms containing $W$ cancel. The spin commutation relations give $S^aS^b[\sigma^b,\sigma^a]=2(\mathbf S\cdot\boldsymbol\sigma)$, so $J$ grows by $\rho J^2\,dL/L$ while $W$ stays fixed. Integrating down from $L=\Lambda$, where the exchange has the value (11), yields

$$\frac1{\rho J(L)}=\frac1{\rho J}-\ln\frac\Lambda L,$$

valid while $\rho J(L)\ll1$. The strength is thus measured by $\rho J$. Define the Kondo scale $E_K$ as the value of $L$ at which the right-hand side extrapolates to zero. With (1), (2) and (11),

$$\frac{E_K}{\Lambda}=e^{-1/(\rho J)},\qquad\frac1{\rho J}=\frac{\pi(-\varepsilon_d)(\varepsilon_d+U)}{2\Delta U}.\tag{14}$$

At the symmetric point $1/(\rho J)=\pi U/(8\Delta)$.

A fourth-order term of the mapping would replace $\rho J$ by $\rho J+C(\rho J)^2$, with a coefficient $C$ that may depend on $A$, $B$, $D$ and $\Lambda$. This changes $1/(\rho J)$ by $-C$ at leading order and multiplies $E_K$ by $e^C$. For $V\to0$ with these energies fixed, the second-order mapping therefore gives the leading exponent and leaves the prefactor open.

## Problem 9. A model of a Co adatom on Cu(111)

*Represent the adatom by one orbital and the substrate by the flat band. Use the assumed values $\varepsilon_d$ = −1.0 eV, $U$ = 3.0 eV, $V$ = 0.6 eV and $D$ = 5.0 eV, and an assumed window $\Lambda$ = 0.1 eV. All results belong to this model, not to the real adatom. Evaluate the small parameters and the couplings. Then move the level to the symmetric point, and to the position with $A$ and $B$ interchanged.*

**Solution.** The charge excitation energies (1) are $A$ = 1 eV and $B$ = 2 eV. The density of states is $\rho$ = 0.100 per eV, so (2) gives $\Delta$ = 0.113 eV.

The ratios in (6) are $\Delta/A$ = 0.113 and $\Delta/B$ = 0.0565. From (5), $p_0$ = 0.0300 and $p_2$ = 0.0129, which leaves a weight of 0.957 in the singly occupied states. This holds although $V/A$ = 0.600. If the same $V$ coupled the orbital to a single level, the correction term $2(V^2/A^2+V^2/B^2)$ in (13) would be 0.900. The small admixture thus comes from spreading the coupling over the band.

The path through the empty orbital contributes $2(V^2/A)$ = 0.720 eV to the exchange, and the path through the doubly occupied orbital contributes $2(V^2/B)$ = 0.360 eV. Equation (11) gives

$J$ = 1.08 eV and $W$ = 0.0900 eV.

Here $J$ exceeds $A$. This violates no premise, because the exchange between two band levels has the coefficient $J/N$ and the expansion parameter of Problem 8 is $\rho J$ = 0.108.

Across the window, $J_{kk}$ of (8) runs from 1.14 eV at the lower edge to 1.03 eV at the upper edge. Both deviations from $J$ are within the relative bound $\eta$ = 0.111 of (9).

At fixed $U$, $V$ and $D$, equations (12) and (14) give:

| Level position | $\varepsilon_d$ (eV) | $x$ | $J$ (eV) | $W$ (eV) | $\rho J$ | $e^{-1/(\rho J)}$ |
|---|---|---|---|---|---|---|
| As assumed | −1.0 | 0.333 | 1.08 | 0.0900 | 0.108 | 9.52 × 10⁻⁵ |
| Symmetric | −1.50 | 0 | 0.960 | 0 | 0.0960 | 2.99 × 10⁻⁵ |
| Interchanged | −2 | −0.333 | 1.08 | −0.0900 | 0.108 | 9.52 × 10⁻⁵ |

Interchanging $A$ and $B$ keeps the exchange and reverses the potential scattering. At the assumed level position the empty orbital is the cheaper intermediate state. The model adatom then acts as a spin $1/2$ with a repulsive potential $W=xJ/4$ and an antiferromagnetic exchange that lies 12.5 % above the symmetric value $8(V^2/U)$.